# Why one overlap threshold fails in the four-component metric: a numerical check

```python
# Result under test (atomic units, rest energy removed, restricted kinetic balance):
#   h = [[V,T],[T,W/(4c^2)-T]], metric diag(S,M), M = T/(2c^2), W = <sigma.p V sigma.p>.
# One threshold tau on diag(S,M) deletes small vectors with T-eigenvalue < 2c^2 tau.
# X: kept large vectors (X^+ S X=1, nL), Z: kept small vectors (Z^+ T Z=1, nS), B = Z^+ T X.
# Claims: exactly nS negative-branch states; deleting small vectors lowers, deleting large
# vectors raises the positive branch (interlacing); c->inf kinetic matrix is Teff = T Z Z^+ T <= T;
# vmin <= E1 <= vker (lowest V on span X, on ker B); pairing Z to X removes the defect.
import numpy as np
from scipy.linalg import eigh, eigvalsh, block_diag, svd
from scipy.integrate import quad
from scipy.constants import fine_structure, physical_constants
from pyscf import gto, lib
from pyscf.scf import dhf

c = 1.0 / fine_structure
lib.param.LIGHT_SPEED = c
EV = physical_constants['Hartree energy in eV'][0]
dag = lambda A: A.conj().T

def molecule(R, s_exps, p_exps, charge):
    bas = [[0, [float(a), 1.0]] for a in s_exps] + [[1, [float(a), 1.0]] for a in p_exps]
    return gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr', basis={'H': bas},
                 charge=charge, spin=charge, verbose=0)

def spinor_ints(m):
    return (m.intor('int1e_ovlp_spinor'), 0.5 * m.intor('int1e_spsp_spinor'),
            m.intor('int1e_nuc_spinor'), m.intor('int1e_spnucsp_spinor'))

def canon(A, tau):
    w, U = eigh(A)
    k = w > tau
    return U[:, k] / np.sqrt(w[k])

def h4(T, V, W, cc):
    return np.block([[V, T], [T, W / (4 * cc**2) - T]])

def qmat(X, Z, cc):
    return block_diag(X, np.sqrt(2) * cc * Z)

def paired(S, T, tau):
    X = canon(S, tau)
    return X, X @ canon(dag(X) @ T @ X, 0.0)

def spectrum(T, V, W, X, Z, cc):
    """All eigenvalues and the positive branch; tests the branch count and the gap."""
    Q = qmat(X, Z, cc)
    hq = dag(Q) @ h4(T, V, W, cc) @ Q
    e = eigvalsh(hq)
    nL, nS = X.shape[1], Z.shape[1]
    assert np.sum(e < -cc**2) == nS
    assert e[nS - 1] <= eigvalsh(hq[nL:, nL:])[-1] + 1e-6
    assert e[nS] >= eigvalsh(hq[:nL, :nL])[0] - 1e-6
    return e, e[nS:]

def defect(T, X, Z):
    B = dag(Z) @ T @ X
    w = eigvalsh(dag(X) @ T @ X - dag(B) @ B)
    assert w[0] > -1e-5
    return w[-1]

def v_bounds(T, V, X, Z):
    K = dag(svd(dag(Z) @ T @ X)[2][Z.shape[1]:])
    VX = dag(X) @ V @ X
    return eigvalsh(VX)[0], eigvalsh(dag(K) @ VX @ K)[0]

def scf(h, Q, veff, nneg, nocc, occ, D):
    hq = dag(Q) @ h @ Q
    Dq, Fs, Rs, Fold = None, [], [], None
    for it in range(150):
        Fq = hq + dag(Q) @ veff(D) @ Q
        Fu = Fq
        if Dq is not None:
            R = Fq @ Dq - Dq @ Fq
            if abs(R).max() < 1e-7:
                return 0.5 * occ * np.trace(Dq @ (hq + Fq)).real, eigvalsh(Fq), D
            if it <= 4:
                Fu = 0.5 * (Fq + Fold)
            else:
                Fs, Rs = (Fs + [Fq])[-8:], (Rs + [R])[-8:]
                m = len(Fs)
                G = np.array([[np.vdot(a, b).real for b in Rs] for a in Rs])
                A = np.ones((m + 1, m + 1)); A[:m, :m] = G / G.max(); A[m, m] = 0
                rhs = np.zeros(m + 1); rhs[m] = 1
                x = np.linalg.lstsq(A, rhs, rcond=1e-13)[0][:m]
                Fu = sum(xi * F for xi, F in zip(x, Fs))
        Fold = Fu
        Co = eigh(Fu)[1][:, nneg:nneg + nocc]
        Dq = Co @ dag(Co)
        D = occ * Q @ Dq @ dag(Q)
    return np.inf, None, None

# ---------- H2, well-conditioned basis ----------
R, tau0 = 1.4, 1e-6
s_exps = 0.02 * 3.0**np.arange(7)
mol = molecule(R, s_exps, [1.0], 0)
S, T, V, W = spinor_ints(mol)
n = S.shape[0]
Ss, Ts, Vs = mol.intor('int1e_ovlp'), mol.intor('int1e_kin'), mol.intor('int1e_nuc')
sv, tv = eigvalsh(S), eigvalsh(T)
assert np.allclose(tv, np.repeat(eigvalsh(Ts), 2), atol=1e-9)
a0 = s_exps[0]
tq = 0.5 * quad(lambda r: (2 * a0 * r)**2 * np.exp(-2 * a0 * r * r) * r * r, 0, 60)[0] \
    / quad(lambda r: np.exp(-2 * a0 * r * r) * r * r, 0, 60)[0]
assert abs(tq - 1.5 * a0) < 1e-8 and abs(T.diagonal().real.min() - 1.5 * a0) < 1e-9
tg = eigh(T, S, eigvals_only=True)
assert np.all(tv >= tg[0] * sv * (1 - 1e-8)) and np.all(tv <= tg[-1] * sv * (1 + 1e-8))
print(f"c = {c:.6f} a.u., 2c^2 = {2*c*c:.2f} Eh, 1/(2c^2) = {0.5/c**2:.4e} 1/Eh, 1 Eh = {EV:.5f} eV")
print(f"tau = {tau0:.0e}: cut on T = {2*c*c*tau0:.5f} Eh; M_ii=tau at alpha = {4*c*c*tau0/3:.5f} bohr^-2")
print(f"M_ii = 1 at alpha = {4*c*c/3:.0f} bohr^-2")
print(f"H2: R = {R} bohr, s {a0}..{s_exps[-1]:.2f}, p 1.0 bohr^-2, spinors per block n = {n}")
print(f"alpha = {a0} bohr^-2: T_ii = {tq:.5f} Eh, M_ii = {tq/(2*c*c):.3e}")
print(f"eig S: {sv[0]:.3e}..{sv[-1]:.3f}; eig M: {tv[0]/(2*c*c):.3e}..{tv[-1]/(2*c*c):.3e}")
print(f"eig T: {tv[0]:.3e}..{tv[-1]:.2f} Eh; generalised t: {tg[0]:.5f}..{tg[-1]:.2f} Eh")

Xf, Zf = paired(S, T, 0.0)
pos_ref = spectrum(T, V, W, Xf, Zf, c)[1]
kept = []
for lam in (1.0, 100.0):      # rescaling of the small basis functions
    L = np.diag(np.r_[np.ones(n), lam * np.ones(n)])
    S4 = L @ block_diag(S, T / (2 * c * c)) @ L
    e = eigh(L @ h4(T, V, W, c) @ L, S4, eigvals_only=True)
    assert np.allclose(e[n:], pos_ref, atol=1e-6)
    kept.append(canon(S4, tau0).shape[1])
assert kept[0] < kept[1]
print(f"vectors kept of {2*n}: small basis scaled by 1: {kept[0]}, by 100: {kept[1]}")
nSc = [canon(T / (2 * (f * c)**2), tau0).shape[1] for f in (1, 10, 100)]
assert n > nSc[0] > nSc[1] > nSc[2] == 0
print(f"small vectors kept at c, 10c, 100c: {nSc}")
print(f"core balanced: pair1 = {pos_ref[0]:.6f} Eh, pair2 = {pos_ref[2]:.6f} Eh")
prev = pos_ref
for tau in (1e-8, 1e-7, 1e-6, 1e-5):
    X, Z = canon(S, tau), canon(T, 2 * c * c * tau)
    assert X.shape[1] == n
    e, pos = spectrum(T, V, W, X, Z, c)
    Q4 = canon(block_diag(S, T / (2 * c * c)), tau)
    e4 = eigvalsh(dag(Q4) @ h4(T, V, W, c) @ Q4)
    assert len(e4) == len(e) and np.allclose(e4[-n:], pos, atol=1e-6)
    k = n - Z.shape[1]
    assert np.all(pos <= pos_ref + 1e-6) and np.all(pos[k:] >= pos_ref[:n - k] - 1e-6)
    assert np.all(pos <= prev + 1e-6)
    prev = pos
    print(f"core tau {tau:.0e}: nL {n}, nS {n-k}, pair1 {pos[0]:.6f}, pair2 {pos[2]:.6f}, defect {defect(T,X,Z):.4f} Eh")

X0, Z0 = canon(S, tau0), canon(T, 2 * c * c * tau0)
k0 = n - Z0.shape[1]
pos0 = spectrum(T, V, W, X0, Z0, c)[1]
assert pos0[2] < pos_ref[2] - 0.05
vmin, vker = v_bounds(T, V, X0, Z0)
assert vmin - 1e-6 <= pos0[0] <= vker + 1e-6
print(f"tau {tau0:.0e}: vmin = {vmin:.5f} <= E1 = {pos0[0]:.5f} <= vker = {vker:.5f} Eh")
e_nr = eigh(V + T @ Z0 @ dag(Z0) @ T, S, eigvals_only=True)[0]
d1, d2 = pos0[0] - e_nr, spectrum(T, V, W, X0, Z0, c / 2)[1][0] - e_nr
assert abs(d1) < 1e-3 and abs(d2 / d1 - 4) < 0.1
print(f"V+Teff lowest = {e_nr:.6f} Eh; 4c minus it: {d1:.3e} (c), {d2:.3e} (c/2) Eh, ratio {d2/d1:.3f}")
O = np.zeros_like(S)
free_bal = spectrum(T, O, O, Xf, Zf, c)[1]
assert np.allclose(free_bal, c * c * (np.sqrt(1 + 2 * tg / c**2) - 1), atol=1e-7)
free_cut = spectrum(T, O, O, X0, Z0, c)[1]
nzero = int(np.sum(abs(free_cut) < 1e-7))
assert nzero == k0 and free_bal[0] > 1e-3
print(f"free particle: balanced lowest {free_bal[0]:.5f} Eh; cut: {nzero} states at 0, nL-nS = {k0}")
XL = canon(S, 0.0)[:, 4:]     # large-only deletion of the four smallest S vectors
eL, posL = spectrum(T, V, W, XL, Zf, c)
assert np.all(posL >= pos_ref[:n - 4] - 1e-6) and defect(T, XL, Zf) < 1e-8
assert eL[len(eL) // 2] < -1.9 * c * c
print(f"large-only deletion of 4: pair1 {posL[0]:.6f}, pair2 {posL[2]:.6f} Eh")
print(f"  state picked by the N/2 rule: {eL[len(eL)//2]:.2f} Eh")

# ---------- Dirac-Coulomb SCF and an independent scalar RHF ----------
n2 = n * n
def jmat(g): return np.ascontiguousarray(g.transpose(0, 1, 3, 2)).reshape(n2, n2)
def kmat(g): return np.ascontiguousarray(g.transpose(0, 3, 1, 2)).reshape(n2, n2)
g = mol.intor('int2e_spinor'); GLL = jmat(g) - kmat(g)
g = mol.intor('int2e_spsp1spsp2_spinor'); GSS = jmat(g) - kmat(g)
g = mol.intor('int2e_spsp1_spinor'); JSL, KSL = jmat(g), kmat(g)
del g
def veff4(cc):
    f2 = 0.25 / cc**2
    def fn(D):
        DL, DS, DSL = D[:n, :n], D[n:, n:], D[n:, :n]
        LL = (GLL @ DL.ravel()).reshape(n, n) + f2 * (DS.T.ravel() @ JSL).reshape(n, n).T
        SS = (f2 * (JSL @ DL.ravel()) + f2 * f2 * (GSS @ DS.ravel())).reshape(n, n)
        SL = -f2 * (KSL @ DSL.ravel()).reshape(n, n)
        return np.block([[LL, dag(SL)], [SL, SS]])
    return fn
eri = mol.intor('int2e')
veff1 = lambda D: np.einsum('ijkl,kl->ij', eri, D) - 0.5 * np.einsum('ijkl,jk->il', eri, D)
En = mol.energy_nuc()
Xs = canon(Ss, 0.0)
zero4, zero1 = np.zeros((2 * n, 2 * n), complex), np.zeros_like(Ss)
E1r, _, D1r = scf(Ts + Vs, Xs, veff1, 0, 1, 2, zero1)
E4r, e4r, D4r = scf(h4(T, V, W, c), qmat(Xf, Zf, c), veff4(c), n, 2, 1, zero4)
E4h = scf(h4(T, V, W, c / 2), qmat(Xf, Zf, c / 2), veff4(c / 2), n, 2, 1, zero4)[0]
assert np.isfinite(E1r + E4r + E4h) and abs((E4h - E1r) / (E4r - E1r) - 4) < 0.05
vj, vk = dhf.get_jk_coulomb(mol, D4r, hermi=1)
mine, lib_v = veff4(c)(D4r), vj - vk
for a in (slice(0, n), slice(n, None)):
    for b in (slice(0, n), slice(n, None)):
        assert abs(mine[a, b] - lib_v[a, b]).max() < 1e-7 * abs(lib_v[a, b]).max()
print(f"nuclear repulsion = {En:.6f} Eh; RHF = {E1r+En:.7f} Eh; balanced DHF = {E4r+En:.7f} Eh")
print(f"DHF-RHF: {E4r-E1r:.3e} (c), {E4h-E1r:.3e} (c/2) Eh; HOMO {e4r[n]:.5f}, LUMO {e4r[n+2]:.5f} Eh")
for tau in (1e-7, 1e-6, 1e-5):
    Zs = canon(Ts, 2 * c * c * tau)
    Teff = Ts @ Zs @ Zs.T @ Ts
    loss = np.sum(D1r * (Ts - Teff))
    runs = [scf(Teff + Vs, Xs, veff1, 0, 1, 2, D0)[0] for D0 in (zero1, D1r)]
    best = int(np.argmin(runs))
    assert loss > -1e-12 and runs[best] <= E1r - loss + 1e-9
    Z = canon(T, 2 * c * c * tau); nS = Z.shape[1]
    E4, e4, _ = scf(h4(T, V, W, c), qmat(canon(S, tau), Z, c), veff4(c), nS, 2, 1, (zero4, D4r)[best])
    assert abs(E4 - runs[best]) < 5e-4 and np.sum(e4 < -c * c) == nS and E4 <= E4r + 1e-8
    print(f"closed-shell SCF tau {tau:.0e}: nS {nS}, DHF {E4+En:.7f}, RHF(Teff) {runs[best]+En:.7f}, first-order loss {loss:.3e} Eh")
    print(f"  shift {E4-E4r:.3e} Eh = {(E4-E4r)*EV:.4g} eV; HOMO {e4[nS]:.5f}, LUMO {e4[nS+2]:.5f} Eh")
assert E4 < E4r - 1e-3

# ---------- H2+, truly near-dependent basis, one electron ----------
R2 = 2.0
s2 = 0.02 * 1.5**np.arange(20)
ion = molecule(R2, s2, [0.5, 1.5], 1)
S, T, V, W = spinor_ints(ion)
d = np.sqrt(T.diagonal().real)
That = T / np.outer(d, d)
print(f"H2+: R = {R2} bohr, s {s2[0]}..{s2[-1]:.2f}, p 0.5, 1.5 bohr^-2, n = {S.shape[0]}")
print(f"min eig S = {eigvalsh(S)[0]:.2e}, min eig unit-diagonal T = {eigvalsh(That)[0]:.2e}")
X = canon(S, tau0)
assert X.shape[1] < S.shape[0]
schemes = {'paired 1e-8': paired(S, T, 1e-8), 'paired 1e-6': paired(S, T, tau0),
           'separate 1e-6': (X, canon(That, tau0) / d[:, None]),
           'single 1e-6': (X, canon(T, 2 * c * c * tau0))}
res = {}
for name, (Xa, Za) in schemes.items():
    e, pos = spectrum(T, V, W, Xa, Za, c)
    res[name] = (pos[0], defect(T, Xa, Za) if name != 'paired 1e-8' else None)
    print(f"{name}: nL {Xa.shape[1]}, nS {Za.shape[1]}, E1 {pos[0]:.7f} Eh, N/2-rule state {e[len(e)//2]:.4f} Eh")
Ep = res['paired 1e-6'][0]
assert abs(Ep - res['paired 1e-8'][0]) < 1e-4 and res['paired 1e-6'][1] < 1e-5
assert res['separate 1e-6'][1] > 1e-3 and res['separate 1e-6'][0] <= Ep + 1e-6
assert res['single 1e-6'][0] < Ep - 1e-2
vmin, vker = v_bounds(T, V, *schemes['single 1e-6'])
assert vmin - 1e-6 <= res['single 1e-6'][0] <= vker + 1e-6
print(f"defect: paired {res['paired 1e-6'][1]:.1e}, separate {res['separate 1e-6'][1]:.4f}, single {res['single 1e-6'][1]:.3f} Eh")
for name in ('separate 1e-6', 'single 1e-6'):
    print(f"{name} minus paired: {res[name][0]-Ep:.3e} Eh = {(res[name][0]-Ep)*EV:.4g} eV")
print(f"single: vmin = {vmin:.4f} Eh, vker = {vker:.4f} Eh")
print(f"lowest t in paired 1e-6 space = {eigvalsh(dag(X) @ T @ X)[0]:.5f} Eh")
print("PASS")
```

It prints:

```
c = 137.035999 a.u., 2c^2 = 37557.73 Eh, 1/(2c^2) = 2.6626e-05 1/Eh, 1 Eh = 27.21139 eV
tau = 1e-06: cut on T = 0.03756 Eh; M_ii=tau at alpha = 0.02504 bohr^-2
M_ii = 1 at alpha = 25038 bohr^-2
H2: R = 1.4 bohr, s 0.02..14.58, p 1.0 bohr^-2, spinors per block n = 40
alpha = 0.02 bohr^-2: T_ii = 0.03000 Eh, M_ii = 7.988e-07
eig S: 3.932e-03..5.976; eig M: 1.260e-08..7.064e-04
eig T: 4.733e-04..26.53 Eh; generalised t: 0.02509..44.16 Eh
vectors kept of 80: small basis scaled by 1: 72, by 100: 80
small vectors kept at c, 10c, 100c: [32, 8, 0]
core balanced: pair1 = -1.282637 Eh, pair2 = -0.611507 Eh
core tau 1e-08: nL 40, nS 40, pair1 -1.282637, pair2 -0.611507, defect 0.0000 Eh
core tau 1e-07: nL 40, nS 38, pair1 -1.282637, pair2 -0.611515, defect 0.0923 Eh
core tau 1e-06: nL 40, nS 32, pair1 -1.282655, pair2 -0.742421, defect 1.7457 Eh
core tau 1e-05: nL 40, nS 26, pair1 -1.295114, pair2 -1.220913, defect 4.1721 Eh
tau 1e-06: vmin = -7.68209 <= E1 = -1.28265 <= vker = -0.70330 Eh
V+Teff lowest = -1.282644 Eh; 4c minus it: -1.060e-05 (c), -4.241e-05 (c/2) Eh, ratio 4.000
free particle: balanced lowest 0.02509 Eh; cut: 8 states at 0, nL-nS = 8
large-only deletion of 4: pair1 -1.282637, pair2 -0.609342 Eh
  state picked by the N/2 rule: -37557.98 Eh
nuclear repulsion = 0.714286 Eh; RHF = -1.1320099 Eh; balanced DHF = -1.1320234 Eh
DHF-RHF: -1.347e-05 (c), -5.387e-05 (c/2) Eh; HOMO -0.59450, LUMO 0.03618 Eh
closed-shell SCF tau 1e-07: nS 38, DHF -1.1320234, RHF(Teff) -1.1320099, first-order loss -5.461e-16 Eh
  shift -5.773e-15 Eh = -1.571e-13 eV; HOMO -0.59450, LUMO -0.00063 Eh
closed-shell SCF tau 1e-06: nS 32, DHF -1.1320971, RHF(Teff) -1.1320836, first-order loss 5.617e-05 Eh
  shift -7.374e-05 Eh = -0.002007 eV; HOMO -0.59446, LUMO -0.05064 Eh
closed-shell SCF tau 1e-05: nS 26, DHF -1.1354084, RHF(Teff) -1.1353951, first-order loss 2.020e-03 Eh
  shift -3.385e-03 Eh = -0.09211 eV; HOMO -0.58972, LUMO -0.18781 Eh
H2+: R = 2.0 bohr, s 0.02..44.34, p 0.5, 1.5 bohr^-2, n = 104
min eig S = 1.96e-08, min eig unit-diagonal T = 1.79e-07
paired 1e-8: nL 104, nS 104, E1 -1.1021565 Eh, N/2-rule state -1.1022 Eh
paired 1e-6: nL 92, nS 92, E1 -1.1021534 Eh, N/2-rule state -1.1022 Eh
separate 1e-6: nL 92, nS 96, E1 -1.1021534 Eh, N/2-rule state -37557.8970 Eh
single 1e-6: nL 92, nS 58, E1 -2.6286719 Eh, N/2-rule state -0.5938 Eh
defect: paired 5.0e-10, separate 0.1312, single 206.765 Eh
separate 1e-6 minus paired: -6.458e-09 Eh = -1.757e-07 eV
single 1e-6 minus paired: -1.527e+00 Eh = -41.54 eV
single: vmin = -16.6582 Eh, vker = -2.4710 Eh
lowest t in paired 1e-6 space = 0.01547 Eh
PASS
```
